# Weibull Area Scaling of Dielectric Breakdown from Independent Weakest Links: test program

```python
"""
Weakest-link area scaling of dielectric breakdown.
Result under test: for independent, identical regions the survival obeys
S_A = S_A0**r with r = A/A0. For a Weibull law of slope beta the scale is
eta_A = eta_A0 * r**(-1/beta), with the slope unchanged.
F: failed fraction, H = -ln(1-F), W = ln(H), t: time in seconds.
Microscopic model: a column fails when all its cells in both layers are
defective; a cell of layer i is defective by time t with probability
(t/tau_i)**alpha_i. A device fails with its first column.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.stats import norm

rng = np.random.default_rng(12345)

# Round model parameters
cells = (2, 4)
alpha = (0.4, 0.2)
tau = (1e17, 1e19)
column_area = 1e-6      # square micrometres, equal to 1 nm^2
test_area = 100.0       # square micrometres
product_area = 1e6      # square micrometres
failed_fraction = 1e-4
year = constants.Julian_year

# Derived Weibull formulas
beta = sum(n * a for n, a in zip(cells, alpha))
ln_column_scale = sum(n * a * np.log(T)
                      for n, a, T in zip(cells, alpha, tau)) / beta
n_test = test_area / column_area
n_product = product_area / column_area
ratio = product_area / test_area
H_target = -np.log1p(-failed_fraction)
eta_test = np.exp(ln_column_scale) * n_test ** (-1 / beta)
eta_product = eta_test * ratio ** (-1 / beta)
life_product = eta_product * H_target ** (1 / beta)


def exact_time(n_columns, H):
    """Time at which the exact finite-column law reaches -ln(S) = H."""
    def mismatch(ln_t):
        p = 1.0
        for n, a, T in zip(cells, alpha, tau):
            for _ in range(n):
                p *= min(1.0, np.exp(a * (ln_t - np.log(T))))
        return np.log(-n_columns * np.log1p(-p)) - np.log(H)
    return np.exp(brentq(mismatch, 0.0, np.log(min(tau)),
                         xtol=1e-13, rtol=1e-14))


# Exact finite-column law against the Weibull formulas
exact_eta_test = exact_time(n_test, 1.0)
exact_eta_product = exact_time(n_product, 1.0)
exact_life = exact_time(n_product, H_target)
assert abs(exact_eta_test / eta_test - 1) < 1e-6
assert abs(exact_eta_product / eta_product - 1) < 1e-6
assert abs(exact_life / life_product - 1) < 1e-6

# Leading finite-number correction, visible for few columns
n_few = 1000
weibull_few = np.exp(ln_column_scale) * n_few ** (-1 / beta)
error_few = exact_time(n_few, 1.0) / weibull_few - 1
predicted_error = -1 / (2 * n_few * beta)
assert abs(error_few / predicted_error - 1) < 2e-3


def sample_devices(n_columns, n_devices, chunk=250):
    """Log failure times from individually drawn cell defect times."""
    result = []
    for _ in range(n_devices // chunk):
        column = np.full((chunk, n_columns), -np.inf)
        for n, a, T in zip(cells, alpha, tau):
            for _ in range(n):
                draw = rng.standard_exponential((chunk, n_columns))
                column = np.maximum(column, np.log(T) - draw / a)
        result.append(column.min(axis=1))
    return np.concatenate(result)


# Sampling test; tolerances exceed four standard errors
n_small, n_large, n_devices = 200, 3200, 3000
small = sample_devices(n_small, n_devices)
large = sample_devices(n_large, n_devices)
F_scale = 1 - np.exp(-1)
sampled_shift = np.quantile(large, F_scale) - np.quantile(small, F_scale)
formula_shift = -np.log(n_large / n_small) / beta
assert abs(sampled_shift - formula_shift) < 0.10
W_span = np.log(-np.log(0.1)) - np.log(-np.log(0.9))
slopes = [W_span / (np.quantile(x, 0.9) - np.quantile(x, 0.1))
          for x in (small, large)]
assert all(abs(s - beta) < 0.17 for s in slopes)

# Lognormal regions: uniform vertical shift, nonuniform horizontal shift
r_log = 16
minima = rng.standard_normal((40000, r_log)).min(axis=1)
vertical = []
for F0 in (0.02, 0.05, 0.10):
    F_min = np.mean(minima <= norm.ppf(F0))
    vertical.append(np.log(-np.log1p(-F_min)) - np.log(-np.log1p(-F0)))
assert all(abs(v - np.log(r_log)) < 0.05 for v in vertical)


def lognormal_ln_time(F, r):
    """Log time at failed fraction F for r regions, unit log-width."""
    return norm.ppf(-np.expm1(np.log1p(-F) / r))


horizontal = [lognormal_ln_time(F, r_log) - norm.ppf(F)
              for F in (0.01, F_scale)]
for F, shift in zip((0.01, F_scale), horizontal):
    assert abs(np.quantile(minima, F) - norm.ppf(F) - shift) < 0.08
assert abs(horizontal[0] - horizontal[1]) > 0.5

# Local slope governs the area derivative for a curved Weibull plot
z = lognormal_ln_time(0.01, r_log)
local_slope = norm.pdf(z) / (norm.sf(z) * -norm.logsf(z))
h = 1e-4
area_derivative = (lognormal_ln_time(0.01, r_log * np.exp(h))
                   - lognormal_ln_time(0.01, r_log * np.exp(-h))) / (2 * h)
assert abs(area_derivative * local_slope + 1) < 1e-5

# Shared gamma factor Z of mean 1 and shape k breaks independence
k_shape, H_shared = 2, 0.1


def shared_survival(r):
    """Average of exp(-Z r H) over the gamma density for k = 2."""
    return quad(lambda Z: 4 * Z * np.exp(-2 * Z - Z * r * H_shared),
                0, np.inf)[0]


S_one, S_ten, S_tenth = [shared_survival(r) for r in (1, 10, 0.1)]
for r, S in ((1, S_one), (10, S_ten), (0.1, S_tenth)):
    assert abs(S - (1 + r * H_shared / k_shape) ** (-k_shape)) < 1e-8
assert S_ten > S_one ** 10 + 0.01
assert S_tenth < S_one ** 0.1 - 1e-5

# Largest area for a ten-year target, checked with the exact law
target_time = 10 * year
max_area = test_area * H_target * (eta_test / target_time) ** beta
assert abs(exact_time(max_area / column_area, H_target)
           / target_time - 1) < 1e-6


def life_by_root(slope):
    """Product lifetime from S_test**ratio = 1-F at fixed test scale."""
    def mismatch(x):
        H_test = np.exp(slope * x)
        return np.log(ratio * H_test) - np.log(H_target)
    return eta_test * np.exp(brentq(mismatch, -60, 10, xtol=1e-13))


sensitivity = (np.log(ratio) - np.log(H_target)) / beta ** 2
numeric_sensitivity = (np.log(life_by_root(beta + 1e-4))
                       - np.log(life_by_root(beta - 1e-4))) / 2e-4
assert abs(numeric_sensitivity / sensitivity - 1) < 1e-5

print("MODEL INPUTS")
print(f"cells per column, interfacial and high-k: {cells[0]}, {cells[1]}")
print(f"defect exponents alpha1, alpha2: {alpha[0]}, {alpha[1]}")
print(f"defect times tau1, tau2: {tau[0]:.1e}, {tau[1]:.1e} s")
print(f"column area: {column_area:.1e} um^2")
print(f"test area: {test_area:.1f} um^2")
print(f"product area: {product_area:.3e} um^2")
print(f"target failed fraction: {failed_fraction:.1e}")
print("WORKED EXAMPLE")
print(f"Weibull slope beta: {beta:.3f}")
print(f"columns in test area: {n_test:.3e}")
print(f"columns in product area: {n_product:.3e}")
print(f"area ratio r: {ratio:.3e}")
print(f"vertical shift ln r: {np.log(ratio):.4f}")
print(f"log scale shift -ln(r)/beta: {-np.log(ratio) / beta:.4f}")
print(f"scale factor r^(-1/beta): {ratio ** (-1 / beta):.4e}")
print(f"test scale, Weibull: {eta_test:.4e} s")
print(f"test scale, exact columns: {exact_eta_test:.4e} s")
print(f"product scale, Weibull: {eta_product:.4e} s")
print(f"product scale, exact columns: {exact_eta_product:.4e} s")
print(f"H at target failed fraction: {H_target:.6e}")
print(f"product lifetime at target fraction: {life_product:.4e} s")
print(f"same lifetime: {life_product / year:.3f} years")
print(f"same lifetime, exact columns: {exact_life:.4e} s")
print(f"ten-year target: {target_time:.4e} s")
print(f"largest area for ten years: {max_area:.4e} um^2")
print(f"sensitivity d ln(t)/d beta: {sensitivity:.4f}")
for trial in (1.5, 1.7):
    print(f"lifetime if beta were {trial}: {life_by_root(trial):.4e} s")
print("CHECKS")
print(f"1000 columns, relative scale error: {error_few:.4e}")
print(f"1000 columns, predicted error: {predicted_error:.4e}")
print(f"sampled devices per size: {n_devices}")
print(f"sampled column numbers: {n_small}, {n_large}")
print(f"sampled log scale shift: {sampled_shift:.3f}")
print(f"predicted log scale shift: {formula_shift:.3f}")
print(f"sampled slopes, small and large: {slopes[0]:.3f}, {slopes[1]:.3f}")
print(f"lognormal, unit log-width, area ratio: {r_log}")
print(f"lognormal ln r: {np.log(r_log):.3f}")
print("sampled vertical shifts at test F = 0.02, 0.05, 0.10: "
      + ", ".join(f"{v:.3f}" for v in vertical))
print(f"lognormal log-time shift at F = 0.01: {horizontal[0]:.3f}")
print(f"lognormal log-time shift at F = 0.632: {horizontal[1]:.3f}")
print(f"lognormal local slope at F = 0.01, large area: {local_slope:.3f}")
print(f"d ln(t)/d ln(A) at that point: {area_derivative:.4f}")
print(f"shared factor: gamma shape {k_shape}, H at Z=1: {H_shared}")
print(f"shared factor, test survival: {S_one:.4f}")
print(f"area x10, true and independent: {S_ten:.4f}, {S_one**10:.4f}")
print(f"area x0.1, true and independent: {S_tenth:.6f}, {S_one**0.1:.6f}")
print("finished without a failed check")
```

Output:

```
MODEL INPUTS
cells per column, interfacial and high-k: 2, 4
defect exponents alpha1, alpha2: 0.4, 0.2
defect times tau1, tau2: 1.0e+17, 1.0e+19 s
column area: 1.0e-06 um^2
test area: 100.0 um^2
product area: 1.000e+06 um^2
target failed fraction: 1.0e-04
WORKED EXAMPLE
Weibull slope beta: 1.600
columns in test area: 1.000e+08
columns in product area: 1.000e+12
area ratio r: 1.000e+04
vertical shift ln r: 9.2103
log scale shift -ln(r)/beta: -5.7565
scale factor r^(-1/beta): 3.1623e-03
test scale, Weibull: 1.0000e+13 s
test scale, exact columns: 1.0000e+13 s
product scale, Weibull: 3.1623e+10 s
product scale, exact columns: 3.1623e+10 s
H at target failed fraction: 1.000050e-04
product lifetime at target fraction: 1.0000e+08 s
same lifetime: 3.169 years
same lifetime, exact columns: 1.0000e+08 s
ten-year target: 3.1558e+08 s
largest area for ten years: 1.5902e+05 um^2
sensitivity d ln(t)/d beta: 7.1956
lifetime if beta were 1.5: 4.6417e+07 s
lifetime if beta were 1.7: 1.9685e+08 s
CHECKS
1000 columns, relative scale error: -3.1243e-04
1000 columns, predicted error: -3.1250e-04
sampled devices per size: 3000
sampled column numbers: 200, 3200
sampled log scale shift: -1.733
predicted log scale shift: -1.733
sampled slopes, small and large: 1.578, 1.585
lognormal, unit log-width, area ratio: 16
lognormal ln r: 2.773
sampled vertical shifts at test F = 0.02, 0.05, 0.10: 2.769, 2.765, 2.768
lognormal log-time shift at F = 0.01: -0.900
lognormal log-time shift at F = 0.632: -1.887
lognormal local slope at F = 0.01, large area: 3.495
d ln(t)/d ln(A) at that point: -0.2861
shared factor: gamma shape 2, H at Z=1: 0.1
shared factor, test survival: 0.9070
area x10, true and independent: 0.4444, 0.3769
area x0.1, true and independent: 0.990075, 0.990289
finished without a failed check
```
